# Axial hyperfine splitting: when squares, not principal values, are averaged: a numerical check

```python
"""
Result under test: for an electron spin 1/2 with isotropic g and an axial
hyperfine tensor (principal values a_par, a_perp), with the field at angle
theta to the axis, the first-order hyperfine splitting is
    K = sqrt(a_par^2 cos^2 theta + a_perp^2 sin^2 theta)
when the nuclear Zeeman energy is small beside K/2.  The cosine-squared rule
    |a_par cos^2 theta + a_perp sin^2 theta|
holds for the strong lines only in the opposite limit.
Hamiltonian: H = ez n.S + S.A.I - wn n.I, where n is the field direction,
ez the electron Zeeman energy and wn = g_n mu_N B.  Energies are in micro-eV.
The reference is always diagonalization of the full Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

MU_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6
MU_N = const.physical_constants["nuclear magneton in eV/T"][0] * 1e6


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


def direction(theta):
    return np.array([np.sin(theta), 0.0, np.cos(theta)])


def all_lines(theta, a_par, a_perp, ez, wn, nuc=0.5, g_scale=(1.0, 1.0)):
    """Transition energies and normalized weights, full Hamiltonian.
    g_scale = (g_perp, g_par) divided by the isotropic g contained in ez.
    The microwave field is along y, perpendicular to the static field."""
    s, i = spin_matrices(0.5), spin_matrices(nuc)
    dim = len(i[0])
    n = direction(theta)
    zeeman = ez * n * np.array([g_scale[0], 1.0, g_scale[1]])
    h = np.zeros((2 * dim, 2 * dim), complex)
    for k, a in enumerate((a_perp, a_perp, a_par)):
        h += zeeman[k] * np.kron(s[k], np.eye(dim))
        h += a * np.kron(s[k], i[k]) - wn * n[k] * np.kron(np.eye(2), i[k])
    energy, vec = np.linalg.eigh(h)
    drive = np.kron(s[1], np.eye(dim))
    weight = abs(vec[:, dim:].conj().T @ drive @ vec[:, :dim]) ** 2
    freq = energy[dim:, None] - energy[None, :dim]
    return freq.ravel(), weight.ravel() / weight.sum()


def strong_lines(*args, nuc=0.5, **kw):
    freq, weight = all_lines(*args, nuc=nuc, **kw)
    keep = np.argsort(weight)[-int(2 * nuc + 1):]
    return np.sort(freq[keep])


def splitting(*args, **kw):
    low, high = strong_lines(*args, **kw)
    return high - low


def rms_rule(theta, a_par, a_perp):
    return np.sqrt((a_par * np.cos(theta))**2 + (a_perp * np.sin(theta))**2)


def linear_rule(theta, a_par, a_perp):
    return abs(a_par * np.cos(theta)**2 + a_perp * np.sin(theta)**2)


def four_line_formula(theta, a_par, a_perp, wn):
    n = direction(theta)
    hyper = np.array([a_perp, a_perp, a_par]) * n
    up, down = hyper / 2 - wn * n, -hyper / 2 - wn * n
    w_up, w_down = np.linalg.norm(up), np.linalg.norm(down)
    cos_eta = up @ down / (w_up * w_down)
    d, t = (w_up - w_down) / 2, (w_up + w_down) / 2
    p, q = (1 + cos_eta) / 4, (1 - cos_eta) / 4
    return np.array([d, -d, t, -t]), np.array([p, p, q, q])


# Rough typical parameters: dangling bond at the Si/SiO2 interface, 29Si
A_PAR, A_PERP = -1.7, -1.0
G_ISO, G_PAR, G_PERP = 2.005, 2.001, 2.009
G_NUC = -1.11
FIELD = 0.34
EZ, WN = G_ISO * MU_B * FIELD, G_NUC * MU_N * FIELD
T45 = np.radians(45)
HUGE = 1e5   # electron Zeeman energy that isolates the first-order result

# Squared average against full diagonalization; the remainder is third order
for scale in (1, 16):
    bound = abs(A_PAR)**3 / (scale * EZ)**2
    for deg in (0, 20, 45, 70, 90):
        th = np.radians(deg)
        for perp in (A_PERP, -A_PERP):   # the relative sign must not matter
            full = splitting(th, A_PAR, perp, scale * EZ, 0.0)
            assert abs(full - rms_rule(th, A_PAR, perp)) < bound
    full = splitting(T45, A_PAR, A_PERP, scale * EZ, 0.0)
    assert abs(full - linear_rule(T45, A_PAR, A_PERP)) > 5 * bound

# Equal spacing K for a larger nuclear spin (no quadrupole coupling)
gaps = np.diff(strong_lines(T45, A_PAR, A_PERP, HUGE, 0.0, nuc=1.5))
assert np.allclose(gaps, rms_rule(T45, A_PAR, A_PERP), atol=1e-4, rtol=0)

# Four lines, their weights and the second moment for any nuclear Zeeman energy
th = np.radians(35)
k35 = rms_rule(th, A_PAR, A_PERP)
for wn in (0.2, -0.6, 3.0):
    freq, weight = all_lines(th, A_PAR, A_PERP, HUGE, wn)
    f_formula, w_formula = four_line_formula(th, A_PAR, A_PERP, wn)
    o1, o2 = np.argsort(freq), np.argsort(f_formula)
    assert np.allclose(freq[o1] - HUGE, f_formula[o2], atol=1e-4, rtol=0)
    assert np.allclose(weight[o1], w_formula[o2], atol=1e-3, rtol=0)
    mean = weight @ freq
    assert abs(weight @ (freq - mean)**2 - k35**2 / 4) < 1e-3
weight = all_lines(th, A_PAR, A_PERP, HUGE, k35 / 2)[1]
assert np.allclose(weight, 0.25, atol=1e-3)

# Largest gap between the two rules: closed form against numerical search
p, q = abs(A_PAR), abs(A_PERP)
gap_formula = (p - q)**2 / (4 * (p + q))
angle_formula = np.arccos(np.sqrt((p + 3 * q) / (4 * (p + q))))
search = minimize_scalar(
    lambda x: linear_rule(x, p, q) - splitting(x, p, q, HUGE, 0.0),
    bounds=(0.1, 1.5), method="bounded", options={"xatol": 1e-6})
assert abs(-search.fun - gap_formula) < 1e-5
assert abs(search.x - angle_formula) < 1e-2   # flat maximum

# Anisotropic g
g_scale = (G_PERP / G_ISO, G_PAR / G_ISO)
g_eff = np.hypot(G_PAR * np.cos(T45), G_PERP * np.sin(T45))
k_g = np.hypot(G_PAR * A_PAR * np.cos(T45),
               G_PERP * A_PERP * np.sin(T45)) / g_eff
full_g = splitting(T45, A_PAR, A_PERP, HUGE, 0.0, g_scale=g_scale)
k45 = rms_rule(T45, A_PAR, A_PERP)
assert abs(full_g - k_g) < 1e-5 and abs(k_g - k45) > 1e-4

print("Dangling bond at Si/SiO2, 29Si, rough typical parameters")
print(f"A_par, A_perp = {A_PAR:.2f}, {A_PERP:.2f} micro-eV")
print(f"field = {FIELD:.2f} T, isotropic g = {G_ISO:.3f}")
print(f"29Si nuclear g factor (rounded) = {G_NUC:.2f}")
print(f"electron Zeeman energy = {EZ:.2f} micro-eV")
print(f"nuclear Zeeman energy wn = {WN:.4f} micro-eV")
print("Splittings in micro-eV: angle, full, squared rule, linear rule")
for deg in (0, 30, 45, 60, 90):
    th = np.radians(deg)
    print(f"{deg:3d} deg  {splitting(th, A_PAR, A_PERP, EZ, WN):.4f}"
          f"  {rms_rule(th, A_PAR, A_PERP):.4f}"
          f"  {linear_rule(th, A_PAR, A_PERP):.4f}")
b45 = (A_PAR - A_PERP) / 2
print(f"transverse component b at 45 deg = {b45:.3f} micro-eV")
print(f"largest gap between rules = {gap_formula:.4f} micro-eV")
print(f"  = {1e3 * gap_formula / (G_ISO * MU_B):.3f} mT"
      f" at {np.degrees(angle_formula):.1f} deg")
flip = linear_rule(T45, A_PAR, -A_PERP)
full_flip = splitting(T45, A_PAR, -A_PERP, EZ, WN)
print(f"A_perp sign reversed, 45 deg: full {full_flip:.4f},"
      f" linear {flip:.4f} micro-eV")

# Inversion of the computed splittings at 0 and 45 degrees by each rule
s0 = splitting(0.0, A_PAR, A_PERP, EZ, WN)
s45 = splitting(T45, A_PAR, A_PERP, EZ, WN)
perp_rms, perp_lin = np.sqrt(2 * s45**2 - s0**2), 2 * s45 - s0
assert abs(perp_rms - q) < 0.01 < abs(perp_lin - q)
aniso_true, aniso_lin = (p - q) / 3, (s0 - perp_lin) / 3
print(f"|A_perp| inferred, squared rule = {perp_rms:.4f} micro-eV")
print(f"|A_perp| inferred, linear rule = {perp_lin:.4f} micro-eV")
print(f"anisotropic part |A_par-A_perp|/3 = {aniso_true:.4f} micro-eV")
print(f"  same from linear rule = {aniso_lin:.4f} micro-eV")
print(f"  its relative error = {100 * (aniso_lin / aniso_true - 1):.1f} %")


# Field sweep at a fixed microwave quantum
def mismatch(field, which):
    pair = strong_lines(T45, A_PAR, A_PERP, G_ISO * MU_B * field,
                        G_NUC * MU_N * field)
    return pair[which] - EZ


b_low = brentq(mismatch, FIELD - 0.03, FIELD + 0.03, args=(1,), xtol=1e-12)
b_high = brentq(mismatch, FIELD - 0.03, FIELD + 0.03, args=(0,), xtol=1e-12)
sweep = 1e3 * (b_high - b_low)
k_mt = 1e3 * k45 / (G_ISO * MU_B)
lin_mt = 1e3 * linear_rule(T45, A_PAR, A_PERP) / (G_ISO * MU_B)
assert abs(sweep - k_mt) < 0.25 * abs(sweep - lin_mt)
print(f"field sweep, 45 deg: lines at {1e3 * b_low:.2f}"
      f" and {1e3 * b_high:.2f} mT")
print(f"  splitting: full {sweep:.3f}, squared {k_mt:.3f},"
      f" linear {lin_mt:.3f} mT")

print("Neglected effects at 45 deg")
print(f"higher orders and nuclear Zeeman: {s45 - k45:.1e} micro-eV")
print(f"g anisotropy (g_par {G_PAR:.3f}, g_perp {G_PERP:.3f}):"
      f" {k_g - k45:.1e} micro-eV")
tilt = (splitting(T45 - np.radians(0.5), A_PAR, A_PERP, EZ, WN)
        - splitting(T45 + np.radians(0.5), A_PAR, A_PERP, EZ, WN))
print(f"misalignment by 1 deg: {tilt:.4f} micro-eV")
SPREAD = 0.05
print(f"assumed common spread of A_par, A_perp = {100 * SPREAD:.0f} %:"
      f" each line broadened by {SPREAD * k45 / 2:.4f} micro-eV")
print(f"rule gap displaces each line by"
      f" {(k45 - linear_rule(T45, A_PAR, A_PERP)) / 2:.4f} micro-eV")
kt = const.k * 300 / const.e * 1e6
print(f"electron polarization at 300 K = {np.tanh(EZ / (2 * kt)):.1e}")
print(f"field where |wn| = K/2 at 45 deg ="
      f" {k45 / (2 * abs(G_NUC) * MU_N):.1f} T")

# Distant nucleus: point-dipole coupling, nuclear Zeeman energy dominates
DISTANCE = 4.0
mu_b_si = const.physical_constants["Bohr magneton"][0]
mu_n_si = const.physical_constants["nuclear magneton"][0]
dip = (const.mu_0 / (4 * np.pi) * G_ISO * mu_b_si * G_NUC * mu_n_si
       / (DISTANCE * const.angstrom)**3 / const.e * 1e6)
print(f"Point-dipole model, 29Si at {DISTANCE:.1f} angstrom, same field")
print(f"A_par, A_perp = {2 * dip:.6f}, {-dip:.6f} micro-eV")
magic = np.arccos(1 / np.sqrt(3))
for th in (np.radians(30), magic):
    full = splitting(th, 2 * dip, -dip, EZ, WN)
    k_dip, lin = rms_rule(th, 2 * dip, -dip), linear_rule(th, 2 * dip, -dip)
    assert abs(full - lin) < 0.01 * abs(dip) < abs(full - k_dip)
    print(f"{np.degrees(th):.1f} deg: full {full:.6f}, squared {k_dip:.6f},"
          f" linear {lin:.6f} micro-eV")
freq, weight = all_lines(magic, 2 * dip, -dip, EZ, WN)
rms_split = 2 * np.sqrt(weight @ (freq - weight @ freq)**2)
assert abs(rms_split / k_dip - 1) < 0.01   # finite electron Zeeman energy
print(f"magic angle, weight of the two weak lines ="
      f" {np.sort(weight)[:2].sum():.5f}")
print(f"magic angle, twice the rms line offset = {rms_split:.6f} micro-eV")
print("success")
```

Running it gives:

```
Dangling bond at Si/SiO2, 29Si, rough typical parameters
A_par, A_perp = -1.70, -1.00 micro-eV
field = 0.34 T, isotropic g = 2.005
29Si nuclear g factor (rounded) = -1.11
electron Zeeman energy = 39.46 micro-eV
nuclear Zeeman energy wn = -0.0119 micro-eV
Splittings in micro-eV: angle, full, squared rule, linear rule
  0 deg  1.7000  1.7000  1.7000
 30 deg  1.5548  1.5548  1.5250
 45 deg  1.3946  1.3946  1.3500
 60 deg  1.2134  1.2135  1.1750
 90 deg  1.0000  1.0000  1.0000
transverse component b at 45 deg = -0.350 micro-eV
largest gap between rules = 0.0454 micro-eV
  = 0.391 mT at 48.7 deg
A_perp sign reversed, 45 deg: full 1.3949, linear 0.3500 micro-eV
|A_perp| inferred, squared rule = 0.9999 micro-eV
|A_perp| inferred, linear rule = 1.0892 micro-eV
anisotropic part |A_par-A_perp|/3 = 0.2333 micro-eV
  same from linear rule = 0.2036 micro-eV
  its relative error = -12.7 %
field sweep, 45 deg: lines at 333.91 and 345.93 mT
  splitting: full 12.019, squared 12.017, linear 11.632 mT
Neglected effects at 45 deg
higher orders and nuclear Zeeman: -4.9e-05 micro-eV
g anisotropy (g_par 2.001, g_perp 2.009): -1.4e-03 micro-eV
misalignment by 1 deg: 0.0118 micro-eV
assumed common spread of A_par, A_perp = 5 %: each line broadened by 0.0349 micro-eV
rule gap displaces each line by 0.0223 micro-eV
electron polarization at 300 K = 7.6e-04
field where |wn| = K/2 at 45 deg = 19.9 T
Point-dipole model, 29Si at 4.0 angstrom, same field
A_par, A_perp = -0.002033, 0.001017 micro-eV
30.0 deg: full 0.001269, squared 0.001833, linear 0.001271 micro-eV
54.7 deg: full 0.000000, squared 0.001438, linear 0.000000 micro-eV
magic angle, weight of the two weak lines = 0.00364
magic angle, twice the rms line offset = 0.001438 micro-eV
success
```
